# Anomalous Hall resistance of a ferromagnetic film shunted by a metal: verification in Python

```python
"""
Result under test: a ferromagnetic film carrying the fraction s of the current
in a bilayer has Hall resistance s**2 times that of the film alone, for small
Hall angle, good contact between the layers and a wide bar.
Symbols: rho = resistivity, t = thickness, theta = Hall angle,
g = sheet conductance, f = g1/(g1+g2), w = width, r = interface
resistance-area product, lam = current transfer length.
Layer 1 is the ferromagnet, layer 2 the nonmagnetic metal.
Internal units: nm, ohm, ampere, volt. One micro-ohm cm is 10 ohm nm.
The finite-volume solver finds the potential in the bar's cross-section
from current conservation; it does not assume a common transverse field.
"""
import numpy as np
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

t1, t2 = 3.0, 6.0


def cross_section(width, sig1, sig2, th1, th2=0.0, r=0.0, refine=1):
    """Return Hall resistance, current share of layer 1, and V_H/(Ex*w)."""
    dy, dz = 1.0 / refine, 0.75 / refine
    n2, n1 = round(t2 / dz), round(t1 / dz)
    ny, nz = round(width / dy), n1 + n2
    sig = np.r_[np.full(n2, sig2), np.full(n1, sig1)]
    th = np.r_[np.full(n2, th2), np.full(n1, th1)]
    node = np.arange(ny * nz).reshape(ny, nz)
    cond_y = np.tile(sig * dz / dy, (ny - 1, 1))
    res_z = 0.5 * dz * (1 / sig[:-1] + 1 / sig[1:])
    res_z[n2 - 1] += r
    cond_z = np.tile(dy / res_z, (ny, 1))
    a = np.r_[node[:-1].ravel(), node[:, :-1].ravel()]
    b = np.r_[node[1:].ravel(), node[:, 1:].ravel()]
    c = np.r_[cond_y.ravel(), cond_z.ravel()]
    matrix = coo_matrix((np.r_[c, c, -c, -c],
                         (np.r_[a, b, a, b], np.r_[a, b, b, a])),
                        shape=(ny * nz, ny * nz)).tocsc()
    # The Hall current (Ex = 1) is blocked at the two side edges.
    source = np.zeros((ny, nz))
    source[0] -= sig * th * dz
    source[-1] += sig * th * dz
    phi = np.zeros(ny * nz)
    phi[1:] = spsolve(matrix[1:, 1:], source.ravel()[1:])
    phi = phi.reshape(ny, nz)
    v_row = phi[-1] - phi[0] + th * dy      # extrapolated to the side faces
    current_row = sig * (width + th * v_row) * dz
    v_hall = v_row[n2:].mean()
    total = current_row.sum()
    return np.array([v_hall / total, current_row[n2:].sum() / total,
                     v_hall / width])


def wide_limit(*args, **kwargs):
    """Remove the edge correction, which falls as 1/width."""
    return (2 * cross_section(1200, *args, **kwargs)
            - cross_section(600, *args, **kwargs))


# Example: rough typical values for a CoFeB/Ta Hall bar
rho1, rho2, rho_h = 1500.0, 2000.0, 30.0    # ohm nm
w, current = 5000.0, 1.0e-4                 # nm, A
theta = rho_h / rho1
sig1, sig2 = rho1 / (rho1**2 + rho_h**2), 1 / rho2
g1, g2 = sig1 * t1, sig2 * t2
f = g1 / (g1 + g2)
R0 = rho_h / t1
R_formula = theta * g1 / ((g1 + g2)**2 * (1 + theta**2 * f**2))

# Film alone: make the second layer almost insulating
R_alone = cross_section(600, sig1, 1e-6 * sig1, theta)[0]
assert abs(R_alone / R0 - 1) < 1e-4

# Bilayer of the example
R_num, share, field_ratio = wide_limit(sig1, sig2, theta)
assert abs(R_num / R_formula - 1) < 1e-5
assert abs(share - 0.40) < 2e-4
assert abs(R_num / R0 - 0.16) < 2e-4
assert abs(field_ratio / theta - f) < 1e-5  # fixed longitudinal field

# Square law at other current shares
scan = []
for f_try in (0.2, 0.7):
    s2_try = g1 * (1 / f_try - 1) / t2
    R_try, s_try, _ = wide_limit(sig1, s2_try, theta)
    assert abs(R_try / R0 / s_try**2 - 1) < 1e-3
    scan.append((s_try, R_try / R0))

# Large Hall angle: the square law must fail by the derived factor
th_big, f_big = 0.5, 0.4
s2_big = g1 * (1 / f_big - 1) / t2
R_big, s_big, _ = wide_limit(sig1, s2_big, th_big)
ratio_big = R_big / (th_big / (g1 * (1 + th_big**2)))
q = th_big**2
assert abs(ratio_big / (f_big**2 * (1 + q) / (1 + q * f_big**2)) - 1) < 1e-4
assert abs(s_big / (f_big * (1 + q * f_big) / (1 + q * f_big**2)) - 1) < 1e-4
assert ratio_big / s_big**2 > 1.05
# Leading correction to the square law, at a moderate angle
th_mid = 0.1
R_mid, s_mid, _ = wide_limit(sig1, s2_big, th_mid)
ratio_mid = R_mid / (th_mid / (g1 * (1 + th_mid**2)))
excess_mid = ratio_mid / s_mid**2 - 1
assert abs(excess_mid / (th_mid**2 * (1 - f_big)**2) - 1) < 0.05

# Poor contact between the layers: the second factor f must disappear
g_series = g1 * g2 / (g1 + g2)
contact = []
for lam in (200.0, 12000.0):
    R_c = cross_section(600, sig1, sig2, theta, r=lam**2 / g_series)[0]
    short = f + (1 - f) * (2 * lam / 600) * np.tanh(600 / (2 * lam))
    assert abs(R_c / R0 / (f * short) - 1) < 1e-3
    contact.append((lam, R_c / R0))
assert abs(contact[-1][1] - 0.40) < 1e-3

# Neglected effects, for the numbers of the example
r_int = 1000.0                              # ohm nm^2 = 1 fohm m^2
lam_int = np.sqrt(r_int * g_series)
R_width = cross_section(w, sig1, sig2, theta, r=r_int)[0]
edge_effect = R_width / R_num - 1
coarse = cross_section(1200, sig1, sig2, theta, r=r_int)[0]
fine = cross_section(1200, sig1, sig2, theta, r=r_int, refine=2)[0]
mesh_shift = fine / coarse - 1
assert abs(mesh_shift) < 2e-3

hall_coeff, field = 1e-10, 1.5              # m^3/C, T
theta2 = hall_coeff * field / (rho2 * 1e-9)
R_ordinary = wide_limit(sig1, sig2, theta, th2=theta2)[0] - R_num
assert abs(R_ordinary / (theta2 * g2 / (g1 + g2)**2) - 1) < 1e-2

R_grown = wide_limit(sig1 / 1.1, sig2, theta)[0]

th_sh, l_spin, turned = 0.1, 1.5, 0.1
spin_effect = th_sh**2 * (l_spin / t2) * turned * g2 / (theta * g1)

R_sheet = 1 / (g1 + g2)
t_ox, k_ox = 100e-9, 1.4                    # m, W/(m K)
heating = (current / (w * 1e-9))**2 * R_sheet * t_ox / k_ox

print(f"CoFeB thickness: {t1:.1f} nm; Ta thickness: {t2:.1f} nm")
print(f"CoFeB resistivity: {rho1/10:.0f} uohm cm")
print(f"Ta resistivity: {rho2/10:.0f} uohm cm")
print(f"CoFeB Hall resistivity: {rho_h/10:.1f} uohm cm")
print(f"Hall angle theta: {theta:.3f} (ratio)")
print(f"bar width: {w/1000:.1f} um; current: {current*1e3:.2f} mA")
print(f"sheet resistance CoFeB alone: {rho1/t1:.1f} ohm")
print(f"sheet resistance Ta alone: {rho2/t2:.1f} ohm")
print(f"sheet resistance of stack: {R_sheet:.1f} ohm")
print(f"conductance fraction f: {f:.4f}")
print(f"current share s, cross-section solution: {share:.4f}")
print(f"Hall resistance, film alone, formula: {R0:.3f} ohm")
print(f"Hall resistance, film alone, numerical: {R_alone:.3f} ohm")
print(f"Hall resistance, stack, formula: {R_formula:.4f} ohm")
print(f"Hall resistance, stack, numerical: {R_num:.4f} ohm")
print(f"ratio stack/alone, numerical: {R_num/R0:.4f}")
print(f"Hall voltage, film alone: {R0*current*1e3:.3f} mV")
print(f"Hall voltage, stack: {R_num*current*1e3:.3f} mV")
print(f"Hall voltage ratio at fixed Ex: {field_ratio/theta:.4f}")
for s_try, ratio_try in scan:
    print(f"other share s = {s_try:.4f}: Hall ratio {ratio_try:.4f}")
print(f"theta = {th_mid:.1f}: excess over s^2 {100*excess_mid:.3f} %")
print(f"theta = {th_big:.1f}: share {s_big:.4f}, s^2 {s_big**2:.4f}, "
      f"Hall ratio {ratio_big:.4f}")
for lam, ratio_c in contact:
    print(f"w = 600 nm, transfer length {lam:.0f} nm: ratio {ratio_c:.4f}")
print("Neglected effects (rough inputs):")
print(f"interface resistance-area: {r_int/1000:.1f} fohm m^2")
print(f"transfer length from interface alone: {lam_int:.2f} nm")
print(f"edges plus interface, at 5 um: {100*edge_effect:.3f} %")
print(f"mesh-halving shift of R at 1.2 um: {100*mesh_shift:.4f} %")
print(f"Ta Hall coefficient: {hall_coeff:.1e} m^3/C; field: {field:.1f} T")
print(f"ordinary Hall resistance from Ta: {R_ordinary:.4f} ohm")
print(f"ordinary Hall part of stack signal: {100*R_ordinary/R_num:.2f} %")
print(f"CoFeB 10 % more resistive in stack: R = {R_grown:.4f} ohm")
print(f"  ratio to original film alone: {R_grown/R0:.4f}")
print(f"spin Hall angle: {th_sh:.2f}; spin diffusion length: {l_spin:.1f} nm")
print(f"part of spin turned at interface: {turned:.2f}")
print(f"spin-Hall part, order of magnitude: {100*spin_effect:.1f} %")
print(f"oxide: {t_ox*1e9:.0f} nm, {k_ox:.1f} W/(m K)")
print(f"Joule heating, no lateral spreading: {heating*1e3:.1f} mK")
print("OK")
```

Running it gives:

```
CoFeB thickness: 3.0 nm; Ta thickness: 6.0 nm
CoFeB resistivity: 150 uohm cm
Ta resistivity: 200 uohm cm
CoFeB Hall resistivity: 3.0 uohm cm
Hall angle theta: 0.020 (ratio)
bar width: 5.0 um; current: 0.10 mA
sheet resistance CoFeB alone: 500.0 ohm
sheet resistance Ta alone: 333.3 ohm
sheet resistance of stack: 200.0 ohm
conductance fraction f: 0.3999
current share s, cross-section solution: 0.3999
Hall resistance, film alone, formula: 10.000 ohm
Hall resistance, film alone, numerical: 10.000 ohm
Hall resistance, stack, formula: 1.5998 ohm
Hall resistance, stack, numerical: 1.5998 ohm
ratio stack/alone, numerical: 0.1600
Hall voltage, film alone: 1.000 mV
Hall voltage, stack: 0.160 mV
Hall voltage ratio at fixed Ex: 0.3999
other share s = 0.2000: Hall ratio 0.0400
other share s = 0.7001: Hall ratio 0.4901
theta = 0.1: excess over s^2 0.357 %
theta = 0.5: share 0.4231, s^2 0.1790, Hall ratio 0.1923
w = 600 nm, transfer length 200 nm: ratio 0.3048
w = 600 nm, transfer length 12000 nm: ratio 0.4000
Neglected effects (rough inputs):
interface resistance-area: 1.0 fohm m^2
transfer length from interface alone: 1.10 nm
edges plus interface, at 5 um: 0.164 %
mesh-halving shift of R at 1.2 um: -0.0155 %
Ta Hall coefficient: 1.0e-10 m^3/C; field: 1.5 T
ordinary Hall resistance from Ta: 0.0090 ohm
ordinary Hall part of stack signal: 0.56 %
CoFeB 10 % more resistive in stack: R = 1.5662 ohm
  ratio to original film alone: 0.1566
spin Hall angle: 0.10; spin diffusion length: 1.5 nm
part of spin turned at interface: 0.10
spin-Hall part, order of magnitude: 1.9 %
oxide: 100 nm, 1.4 W/(m K)
Joule heating, no lateral spreading: 5.7 mK
OK
```
